**Attraction of two metallic sheets: coupled plasmons against pairwise summation**

The program tests the law \(E=-C\hbar\sqrt a\,d^{-5/2}\) for two sheets at distance \(d\), where \(a=ne^2/(2\varepsilon_0m)\), \(n\) is the number of electrons per area and \(m\) their mass. It asserts that the coefficient from quadrature agrees with its series, that the mode sum agrees with the logarithmic energy formula, and that the plasmon frequencies agree with zeros of the dielectric determinant built from the Fermi-disk response. It also diagonalizes pairs of bound oscillators, sums their energies over the plane, and asserts agreement with the \(d^{-4}\) law. Further assertions cover the layer reflection formula and the thin-film, strongly damped and perfect-mirror limits. The output gives \(C=0.005012\) and a power of \(-2.4997\) for the full Fermi-disk response between 3000 and 6000 Bohr radii. For two 1 nm aluminium films with centres 10 nm apart, the law gives \(-28.3\) µJ/m² and an attractive pressure of 7.1 kPa. Finite thickness raises the magnitude of the energy by 35 %, surface-limited scattering lowers it by 22 %, and silicon wafers behind the films raise it to about three times the law if retardation is neglected, but only to about 2.5 times with retardation included.

## Check in Python

```python
# Result under test: two parallel two-dimensional metals attract at T = 0,
# without retardation or damping, with the energy per area
#     E = -C hbar sqrt(a) d^(-5/2),   a = n e^2/(2 eps0 m),
# whereas bound electrons (frequency wb) give the pairwise law
#     E = -3 hbar a^2/(128 pi wb^3 d^4).
# n: electrons per area, m: mass, d: distance, q: in-plane wave number,
# xi: imaginary frequency, r: reflection factor of a sheet or layer.
# Energies returned by the functions are divided by hbar.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, gamma

pi = np.pi
STEP = 0.05


def mode_energy(a, d, wb=0.0):
    """Zero-point energy of the coupled modes, by quadrature in ln(q d)."""
    x = np.exp(np.arange(-14, 3.6, STEP))
    q = x / d
    plus = np.sqrt(wb**2 + a*q*(1 + np.exp(-x)))
    minus = np.sqrt(wb**2 - a*q*np.expm1(-x))
    single = np.sqrt(wb**2 + a*q)
    return np.sum(q**2*(plus + minus - 2*single))*STEP/(4*pi)


def log_energy(reflection, a, d):
    """Nonretarded energy from the logarithm of the round-trip factor."""
    x = np.exp(np.arange(-9, 3.6, STEP))[:, None]
    y = np.exp(np.arange(-16, 12, STEP))[None, :]
    q = x / d
    xi = y*np.sqrt(a*q)
    r = reflection(q, xi)
    return np.sum(q**2*xi*np.log1p(-(r*np.exp(-x))**2))*STEP**2/(4*pi**2)


def sheet(a, damping=0.0):
    return lambda q, xi: a*q/(xi*(xi + damping) + a*q)


def layer_r(eps_film, eps_back, qt):
    """Film of thickness t on a half-space, seen from vacuum."""
    front = (eps_film - 1)/(eps_film + 1)
    back = (eps_back - eps_film)/(eps_back + eps_film)
    e = np.exp(-2*qt)
    return (front + back*e)/(1 + front*back*e)


def film(a, t, eps_back=lambda xi: 1.0):
    """Film reflection, referred to the film centre."""
    def reflection(q, xi):
        eps_film = 1 + 2*a/(t*xi**2)
        return layer_r(eps_film, eps_back(xi), q*t)*np.exp(q*t)
    return reflection


def retarded_energy(a, d):
    """Both polarizations of two undamped sheets with finite light speed."""
    x = np.exp(np.arange(-12, 3.6, STEP))[:, None]
    node, weight = np.polynomial.legendre.leggauss(200)
    v, weight = 12.5*(node + 1)[None, :], 12.5*weight[None, :]
    kappa = x/d
    xi = sc.c*kappa*np.exp(-v)
    r_tm = a*kappa/(xi**2 + a*kappa)
    tm = np.sum(weight*xi*np.log1p(-(r_tm*np.exp(-x))**2), axis=1)
    r_te = (a/sc.c**2)/(kappa + a/sc.c**2)
    te = (sc.c*kappa*np.log1p(-(r_te*np.exp(-x))**2))[:, 0]
    return np.sum(kappa[:, 0]**2*(tm + te))*STEP/(4*pi**2)


# --- Coulomb kernel: superposed waves rebuild 1/sqrt(rho^2 + d^2)
for rho, z in ((0.7, 1.0), (2.5, 0.8)):
    wave_sum = quad(lambda q: np.exp(-q*z)*j0(q*rho), 0, 50, limit=300)[0]
    assert abs(wave_sum*np.hypot(rho, z) - 1) < 1e-7

# --- Electron response in Hartree atomic units (lengths in Bohr radii)
node, weight = np.polynomial.legendre.leggauss(60)
theta = 2*pi*(np.arange(400) + 0.5)/400


def disk_response(q, omega_squared, kf):
    """Density response by direct sum over the occupied Fermi disk."""
    k = 0.5*kf*(node + 1)[:, None]
    wk = 0.5*kf*weight[:, None]*k*(2*pi/400)
    gap = k*q*np.cos(theta)[None, :] + q*q/2
    return 4*np.sum(wk*gap/(omega_squared - gap**2))/(2*pi)**2


def closed_response(q, xi, kf):
    z = q*q/2 + 1j*xi
    root = np.sqrt(z - q*kf)*np.sqrt(z + q*kf)
    return -(2/pi)*np.real(kf**2/(z + root))


for q, xi in ((0.3, 0.4), (1.2, 0.9), (0.05, 0.2)):
    direct = disk_response(q, -xi**2, 1.0)
    assert abs(direct/closed_response(q, xi, 1.0) - 1) < 1e-6

# Coupled plasmon frequencies as zeros of the dielectric determinant
q, dist = 1e-3, 1000.0
for sign in (1, -1):
    factor = 1 + sign*np.exp(-q*dist)
    guess = q*factor
    root = brentq(lambda w2: 1 - 2*pi/q*factor*disk_response(q, w2, 1.0),
                  0.5*guess, 2*guess)
    assert abs(np.sqrt(root/guess) - 1) < 3e-3


def fermi_sheet(kf):
    def reflection(q, xi):
        s = -2*pi/q*closed_response(q, xi, kf)
        return s/(1 + s)
    return reflection


# --- Coefficient, series and equality of the two energy formulas
C = -mode_energy(1.0, 1.0)
j = np.arange(1, 4001)
binomial = np.cumprod((1.5 - j)/j)
even = j % 2 == 0
C_series = -gamma(2.5)/(2*pi)*np.sum(binomial[even]*j[even]**-2.5)
assert abs(C/C_series - 1) < 1e-7
assert abs(log_energy(sheet(1.0), 1.0, 1.0)/(-C) - 1) < 1e-5

# Full Fermi-disk response tends to the power law at large distance
full = {D: log_energy(fermi_sheet(1.0), 1.0, D) for D in (300., 3000., 6000.)}
ratio = {D: full[D]/(-C*D**-2.5) for D in full}
assert abs(ratio[3000.] - 1) < 2e-3
assert abs(ratio[3000.] - 1) < abs(ratio[300.] - 1)/5
fermi_power = np.log2(full[6000.]/full[3000.])
assert abs(fermi_power + 2.5) < 2e-3

# Strong damping changes the power to -3
damped = [log_energy(sheet(1.0, 100.0), 1.0, D) for D in (1.0, 2.0)]
damped_power = np.log2(damped[1]/damped[0])
assert abs(damped_power + 3) < 0.01

# --- Pairwise sum from diagonalized pairs of in-plane oscillators
k_pair = 1e-4
phi_max = np.arctan(30.0)
pair_sum = 0.0
for s, w in zip(node, weight):
    phi = 0.5*phi_max*(s + 1)
    rho = np.tan(phi)
    R = np.hypot(rho, 1.0)
    T = np.diag([1/R**3 - 3*rho**2/R**5, 1/R**3])
    dyn = np.block([[np.eye(2), k_pair*T], [k_pair*T, np.eye(2)]])
    shift = 0.5*np.sum(np.sqrt(np.linalg.eigvalsh(dyn)) - 1)
    pair_sum += 0.5*phi_max*w*2*pi*rho/np.cos(phi)**2*shift
a_pair = 2*pi*k_pair
pair_law = -3*a_pair**2/(128*pi)
assert abs(pair_sum/pair_law - 1) < 1e-3
# small remainder: interactions inside each sheet, of relative order a/d
assert abs(mode_energy(a_pair, 1.0, 1.0)/pair_sum - 1) < 0.01

# --- Layer reflection against direct matching at both faces
ef, es, qt = 7.0, 3.0, 0.4
em, ep = np.exp(-qt), np.exp(qt)
matching = np.array([[1, 1, 1, 0], [-1, ef, -ef, 0],
                     [0, em, ep, -em], [0, -ef*em, ef*ep, es*em]])
solution = np.linalg.solve(matching, [1, 1, 0, 0])
assert abs(solution[0] - layer_r(ef, es, qt)) < 1e-12
assert abs(log_energy(film(1.0, 1e-3), 1.0, 1.0)/(-C) - 1) < 0.01

# --- Retarded formula: both of its limits
a_small, a_large = 1e-6*sc.c**2, 1e6*sc.c**2
assert abs(retarded_energy(a_small, 1.0)/(-C*np.sqrt(a_small)) - 1) < 1e-4
assert abs(retarded_energy(a_large, 1.0)/(-pi**2*sc.c/720) - 1) < 1e-3

# --- Worked example: 1 nm aluminium films, rough free-electron values
n3, t, d, m = 1.8e29, 1e-9, 10e-9, sc.m_e
n = n3*t
a = n*sc.e**2/(2*sc.epsilon_0*m)
hbar, eV = sc.hbar, sc.e
E = -C*hbar*np.sqrt(a)*d**-2.5
pressure = 2.5*abs(E)/d
h = 1e-3*d
slope = hbar*(mode_energy(a, d + h) - mode_energy(a, d - h))/(2*h)
assert abs(slope/pressure - 1) < 1e-4
wb = 10*eV/hbar
vf = hbar*(3*pi**2*n3)**(1/3)/m
a_bohr = sc.physical_constants['Bohr radius'][0]
kf2 = np.sqrt(2*pi*n)*a_bohr
D = d/a_bohr
fermi_ratio = log_energy(fermi_sheet(kf2), kf2**2, D)/(-C*kf2*D**-2.5)
thick_E = hbar*log_energy(film(a, t), a, d)
retarded_E = hbar*retarded_energy(a, d)
gamma_low, gamma_high = 0.1*eV/hbar, vf/t
low_E = hbar*log_energy(sheet(a, gamma_low), a, d)
high_E = hbar*log_energy(sheet(a, gamma_high), a, d)

# Thermal part of the free energy of the undamped coupled modes
kT = sc.k*300.0
x = np.exp(np.arange(-18, 3.6, STEP))
q = x/d


def thermal(w):
    return np.log1p(-np.exp(-hbar*w/kT))


w0 = np.sqrt(a*q)
wp, wm = w0*np.sqrt(1 + np.exp(-x)), w0*np.sqrt(-np.expm1(-x))
thermal_F = kT*np.sum(q**2*(thermal(wp) + thermal(wm)
                            - 2*thermal(w0)))*STEP/(2*pi)

# Silicon wafers behind the films: rough one-oscillator permittivity
eps_static, w_si = 11.7, 4.0*eV/hbar


def silicon(xi):
    return 1 + (eps_static - 1)/(1 + (xi/w_si)**2)


def bare_wafer(q, xi):
    return (silicon(xi) - 1)/(silicon(xi) + 1)*np.exp(q*t)


coated_E = hbar*log_energy(film(a, t, silicon), a, d)
bare_E = hbar*log_energy(bare_wafer, a, d)

micro = 1e6
print(f"coefficient C = {C:.6f}; from series = {C_series:.6f}")
print(f"Fermi-disk power, 3000 to 6000 Bohr radii = {fermi_power:.4f}")
print(f"Fermi-disk energy/law at 300 Bohr radii = {ratio[300.]:.5f}")
print(f"Fermi-disk energy/law at 3000 Bohr radii = {ratio[3000.]:.5f}")
print(f"power with strong damping = {damped_power:.4f}")
print(f"pair sum by diagonalization / pair law = {pair_sum/pair_law:.6f}")
print(f"electron density = {n3*1e-6:.2e} cm^-3")
print(f"film thickness t = {t*1e9:.1f} nm; centre distance d = {d*1e9:.1f} nm")
print(f"sheet density n = {n*1e-4:.2e} cm^-2; mass = {m/sc.m_e:.1f} m_e")
print(f"a = {a:.4e} m/s^2")
print(f"single-sheet plasmon at q = 1/d: {hbar*np.sqrt(a/d)/eV:.3f} eV")
print(f"acoustic mode speed sqrt(a d) = {np.sqrt(a*d):.3e} m/s")
print(f"energy law E = {E*micro:.3f} uJ/m^2 = {E/eV*1e-18:.3e} eV/nm^2")
print(f"attractive pressure = {pressure/1e3:.3f} kPa")
print(f"binding energy hbar wb of comparison = {hbar*wb/eV:.1f} eV")
print(f"length a/wb^2 for bound electrons = {a/wb**2*1e9:.3f} nm")
for dist in (10e-9, 20e-9, 40e-9):
    metal = hbar*mode_energy(a, dist)*micro
    bound = hbar*mode_energy(a, dist, wb)*micro
    pairs = -3*hbar*a**2/(128*pi*wb**3*dist**4)*micro
    print(f"d = {dist*1e9:.0f} nm: mobile {metal:.4f}, bound {bound:.5f}, "
          f"pairwise {pairs:.5f} uJ/m^2")
bound_power = np.log2(mode_energy(a, 40e-9, wb)/mode_energy(a, 20e-9, wb))
print(f"bound-electron power, 20 to 40 nm = {bound_power:.3f}")
print("Neglected effects, each alone, at d = 10 nm:")
print(f"finite thickness: E = {thick_E*micro:.3f} uJ/m^2, "
      f"ratio to law {thick_E/E:.4f}")
print(f"Fermi motion, one-subband estimate: ratio {fermi_ratio:.4f}")
print(f"retardation: ratio {retarded_E/E:.4f}")
print(f"300 K: change of free energy = {thermal_F*micro:.5f} uJ/m^2, "
      f"{100*thermal_F/E:.4f} % of law")
print(f"Fermi speed = {vf:.3e} m/s")
print(f"scattering {hbar*gamma_low/eV:.2f} eV: ratio {low_E/E:.4f}")
print(f"scattering hbar vF/t = {hbar*gamma_high/eV:.3f} eV: "
      f"ratio {high_E/E:.4f}")
print(f"silicon model: static permittivity {eps_static:.1f}, "
      f"oscillator {hbar*w_si/eV:.1f} eV")
print(f"face-to-face gap = {(d - t)*1e9:.1f} nm")
print(f"coated silicon wafers, no retardation: E = {coated_E*micro:.3f} uJ/m^2, "
      f"ratio to law {coated_E/E:.3f}")
print(f"bare silicon wafers, same gap, no retardation: E = {bare_E*micro:.3f} uJ/m^2")
print(f"Bohr radius = {a_bohr*1e9:.4f} nm")
print(f"retardation length c^2/a = {sc.c**2/a*1e9:.1f} nm")
print(f"damping length a/gamma^2, 0.1 eV = {a/gamma_low**2*1e9:.0f} nm")
print(f"damping length a/gamma^2, vF/t = {a/gamma_high**2*1e9:.1f} nm")
print("all good")
```

Printed output:

```
coefficient C = 0.005012; from series = 0.005012
Fermi-disk power, 3000 to 6000 Bohr radii = -2.4997
Fermi-disk energy/law at 300 Bohr radii = 0.99540
Fermi-disk energy/law at 3000 Bohr radii = 0.99953
power with strong damping = -2.9987
pair sum by diagonalization / pair law = 1.000046
electron density = 1.80e+23 cm^-3
film thickness t = 1.0 nm; centre distance d = 10.0 nm
sheet density n = 1.80e+16 cm^-2; mass = 1.0 m_e
a = 2.8643e+23 m/s^2
single-sheet plasmon at q = 1/d: 3.523 eV
acoustic mode speed sqrt(a d) = 5.352e+07 m/s
energy law E = -28.286 uJ/m^2 = -1.765e-04 eV/nm^2
attractive pressure = 7.071 kPa
binding energy hbar wb of comparison = 10.0 eV
length a/wb^2 for bound electrons = 1.241 nm
d = 10 nm: mobile -28.2857, bound -1.34311, pairwise -1.84071 uJ/m^2
d = 20 nm: mobile -5.0003, bound -0.09706, pairwise -0.11504 uJ/m^2
d = 40 nm: mobile -0.8839, bound -0.00658, pairwise -0.00719 uJ/m^2
bound-electron power, 20 to 40 nm = -3.883
Neglected effects, each alone, at d = 10 nm:
finite thickness: E = -38.170 uJ/m^2, ratio to law 1.3494
Fermi motion, one-subband estimate: ratio 0.9928
retardation: ratio 1.0069
300 K: change of free energy = -0.00043 uJ/m^2, 0.0015 % of law
Fermi speed = 2.022e+06 m/s
scattering 0.10 eV: ratio 0.9790
scattering hbar vF/t = 1.331 eV: ratio 0.7844
silicon model: static permittivity 11.7, oscillator 4.0 eV
face-to-face gap = 9.0 nm
coated silicon wafers, no retardation: E = -88.708 uJ/m^2, ratio to law 3.136
bare silicon wafers, same gap, no retardation: E = -75.191 uJ/m^2
Bohr radius = 0.0529 nm
retardation length c^2/a = 313.8 nm
damping length a/gamma^2, 0.1 eV = 12410 nm
damping length a/gamma^2, vF/t = 70.0 nm
all good
```
